# Coexistence of silicon nitride, oxynitride and oxide under oxygen and nitrogen, part 2

The problem is to find the gas compositions at which two of the solids Si$_3$N$_4$, Si$_2$N$_2$O and SiO$_2$ can exist side by side, in a diagram of $\log p_O$ against $\log p_N$ at one fixed temperature $T$. The solids are pure and have fixed compositions, the gases are ideal, and the influence of pressure on the solids is neglected until part (i). The symbols $p_N$ and $p_O$ are the partial pressures of N$_2$ and O$_2$ divided by 1 bar. Energies are in kJ/mol; $\log$ is to base ten and $\ln$ is natural.

The formation energies $g_1$, $g_2$ and $g_3$ of the three solids, in the order above, are per mole of formula units, counted from solid silicon and from O$_2$ and N$_2$ at 1 bar, all at $T$. The reactions are

$$\text{A:}\quad 2\,\mathrm{Si_3N_4}+\tfrac32\,\mathrm{O_2}\rightarrow 3\,\mathrm{Si_2N_2O}+\mathrm{N_2},$$

$$\text{B:}\quad \mathrm{Si_2N_2O}+\tfrac32\,\mathrm{O_2}\rightarrow 2\,\mathrm{SiO_2}+\mathrm{N_2},$$

$$\text{C:}\quad \tfrac12\,\mathrm{Si_3N_4}+\tfrac32\,\mathrm{O_2}\rightarrow \tfrac32\,\mathrm{SiO_2}+\mathrm{N_2}.$$

With $D$ the reaction energy per mole of released N$_2$, equilibrium requires

$$D+RT\ln p_N-\tfrac32RT\ln p_O=0 .\tag{1}$$

For any two solids with $n$ nitrogen and $o$ oxygen atoms per silicon atom, let $\Delta n$ and $\Delta o$ be the changes from the first solid to the second. At fixed temperature and for $\Delta o\ne0$, their coexistence line has the slope

$$\frac{d\log p_O}{d\log p_N}=-\frac{\Delta n}{\Delta o}.\tag{3}$$

The formal valence of silicon is $z=3n+2o$. The slope is $2/3$ if the two solids have the same $z$ but different compositions; all three compounds have $z=4$.

The model system uses round energies chosen for illustration, not data for the real compounds. Its parameters, the expressions for $D_A$, $D_B$ and $D_C$, and the positions of the lines are listed at the start of the text below.

## Second half: which lines are stable, and where they end

The quantities needed from the first half are these. The partial pressures in bar are $p_N$ for N$_2$ and $p_O$ for O$_2$, and their chemical potentials are $\mu_N=RT\ln p_N$ and $\mu_O=RT\ln p_O$. The formation energies of Si$_3$N$_4$, Si$_2$N$_2$O and SiO$_2$ are $g_1$, $g_2$ and $g_3$. A solid has $n$ nitrogen and $o$ oxygen atoms per silicon atom, and $3n+2o=4$ in all three compounds. The pairs are nitride and oxynitride (A), oxynitride and oxide (B), nitride and oxide (C). Per released N$_2$ their reaction energies are

$$D_A=3g_2-2g_1,\qquad D_B=2g_3-g_2,\qquad D_C=\tfrac32g_3-\tfrac12g_1,$$

and each pair coexists on a line of slope $2/3$,

$$\log p_O=\frac23\left(\log p_N+\frac{D}{RT\ln10}\right).$$

The model system has $T=1600$ K, $RT\ln10=30.632$ kJ/mol, $g_1=-200$, $g_2=-420$, $g_3=-600$, $D_A=-860$, $D_B=-780$ and $D_C=-800$ kJ/mol. At $p_N=1$ its lines lie at $\log p_O=-18.72$ (A), $-16.98$ (B) and $-17.41$ (C).

### (f) The field of the oxynitride

*Two solids may be in equilibrium with each other while a third would be more stable than both. Find a quantity that decides which of the three compounds is stable in a given gas. Under what condition does the oxynitride have a field of stability, how high is the field, and where does line C lie?*

**Solution.** Let the gas be a large reservoir, so that its chemical potentials stay fixed. A solid that holds one mole of silicon has taken $n/2$ moles of N$_2$ and $o/2$ moles of O$_2$ from it. The Gibbs energy of solid and reservoir together, counted from silicon and the untouched gas, is

$$\phi=g-\frac n2\mu_N-\frac o2\mu_O ,$$

where $g$ is here the formation energy per mole of silicon, namely $g_1/3$, $g_2/2$ or $g_3$. Silicon is conserved when one solid changes into another. The stable solid is therefore the one with the smallest $\phi$.

For the three compounds $o=2-\tfrac32n$. Inserting this gives

$$\phi=g-\frac n2\mu_N-\left(1-\frac{3n}4\right)\mu_O=g-\mu_O+\frac n2\left(\frac32\mu_O-\mu_N\right).$$

The term $-\mu_O$ is the same for all three and does not affect their order. The order depends on the gas through one variable only:

$$X=\frac32\mu_O-\mu_N,\qquad \phi+\mu_O=g+\frac n2X .\tag{4}$$

Lines of constant $X$ in the pressure diagram have slope $2/3$, which is the result of the first half seen from another side. Along such a line the gas changes, but the competition between the three compounds does not. The equilibrium condition $D+\mu_N-\tfrac32\mu_O=0$ now reads simply $X=D$.

A larger $X$ means a more oxidizing gas. According to equation (4) it raises the solids with much nitrogen most. The oxynitride therefore lies below the nitride for $X>D_A$, and below the oxide for $X<D_B$. It is stable if both hold, $D_A<X<D_B$, and this interval exists only if $D_A<D_B$. The difference is

$$D_A-D_B=3g_2-2g_1-2g_3+g_2=2\,(2g_2-g_1-g_3)=2E,$$

with

$$E=2g_2-g_1-g_3 .$$

This is the energy of the reaction Si$_3$N$_4$ + SiO$_2$ → 2 Si$_2$N$_2$O, in which no gas takes part. The position of the third line follows from

$$D_A+3D_B=3g_2-2g_1+6g_3-3g_2=6g_3-2g_1=4D_C,$$

so that

$$D_C=\frac{D_A+3D_B}4 .$$

The weights have a simple origin. Oxidation of one Si$_3$N$_4$ to SiO$_2$ releases two N$_2$. If it passes through the oxynitride, half a reaction A releases the first half-molecule and one and a half reactions B release the rest. The shares are $1/4$ and $3/4$.

There are three cases.

*$E<0$.* Then $D_A<D_C<D_B$, and the oxynitride occupies a strip between the parallel lines A and B. At fixed nitrogen pressure the height of the strip is

$$\log p_O^{B}-\log p_O^{A}=\frac23\,\frac{D_B-D_A}{RT\ln10}=-\frac{4E}{3RT\ln10}.$$

Line C lies inside the strip, three quarters of the way from A to B. On it nitride and oxide are in equilibrium with each other, but both are less stable than the oxynitride. The line is metastable. It has a meaning for a sample in which the oxynitride has failed to form.

*$E>0$.* Then $D_B<D_C<D_A$. No value of $X$ is above $D_A$ and below $D_B$, so the oxynitride has no field. Line C is now the stable boundary, and A and B are metastable.

*$E=0$.* All three constants are equal and the three lines merge. All three solids then coexist with the gas along one whole line. Since $E$ depends on temperature, this condition selects particular temperatures, if it can be met at all. The phase rule agrees: three components and four phases, counting the gas, leave $3-4+2=1$ degree of freedom. In this model the temperature is fixed by $E=0$ and the free variable is the position along the line.

In the model system $E=2(-420)+200+600=-40$ kJ/mol, so the oxynitride is stable. Its strip has the height

$$\frac{4\cdot40}{3\cdot30.632}=1.74\ \text{decades of oxygen pressure}.$$

From the positions at $p_N=1$, line C lies $-17.41+18.72=1.31$ decades above A, which is three quarters of the strip. The strip would vanish if $g_2$ were raised from $-420$ to $\tfrac12(-200-600)=-400$ kJ/mol. A change of about 5 per cent in this one energy is enough to remove the phase from the diagram, although it leaves every slope as it was.

### (g) The ends of the lines

*If both pressures are low enough, elemental silicon is more stable than any of the compounds. Find where lines A and B end in the model system. What slopes have the boundaries of silicon?*

**Solution.** Silicon contains neither nitrogen nor oxygen, and its formation energy is zero, so $\phi=0$. A compound is more stable than silicon if its own $\phi$ is negative. Per formula unit, the boundaries are

$$\mathrm{Si_3N_4}:\quad -200-2\mu_N=0,$$

$$\mathrm{SiO_2}:\quad -600-\mu_O=0,$$

$$\mathrm{Si_2N_2O}:\quad -420-\mu_N-\tfrac12\mu_O=0 .$$

The first fixes the nitrogen pressure alone and gives a vertical line. The second fixes the oxygen pressure alone and gives a horizontal line. The third requires $d\mu_O=-2\,d\mu_N$, a line of slope $-2$. Equation (3) gives the same value, since $-\Delta n/\Delta o=-1/(1/2)=-2$. None of these slopes is $2/3$, because silicon changes its formal valence from 0 to 4 at these boundaries. Here nitrogen and oxygen do not replace each other. The nitride takes up only nitrogen and the oxide only oxygen, so the pressure of the other gas does not matter. The oxynitride takes up both, and a higher pressure of one makes up for a lower pressure of the other.

Line A ends where silicon joins the nitride and the oxynitride. The first boundary gives $\mu_N=-100$ kJ/mol. The third then gives $\mu_O=2(-420+100)=-640$ kJ/mol. Division by 30.632 kJ/mol yields

$$\log p_N=-3.26,\qquad \log p_O=-20.89 .$$

This point lies on line A, because $X=\tfrac32(-640)+100=-860$ kJ/mol, which is $D_A$.

Line B ends where silicon joins the oxynitride and the oxide. The second boundary gives $\mu_O=-600$ kJ/mol, and the third gives $\mu_N=-420+300=-120$ kJ/mol. Hence

$$\log p_N=-3.92,\qquad \log p_O=-19.59,$$

and $X=\tfrac32(-600)+120=-780$ kJ/mol, which is $D_B$.

Below its end each line would separate two compounds that are both less stable than silicon. On line A the nitride has $\phi<0$ only for $\mu_N>-100$ kJ/mol, and on line B the oxide has $\phi<0$ only for $\mu_O>-600$ kJ/mol. Between the two end points the strip of the oxynitride is closed by its own boundary with silicon, the line of slope $-2$.

The calculation leaves out volatile silicon monoxide, which is not a small component of the gas at these points. Where silicon is present, $RT\ln p_{\rm SiO}=\tfrac12\mu_O-g_{\rm SiO}$, and with a formation energy of roughly $-235$ kJ/mol for SiO gas at 1600 K this gives $\log p_{\rm SiO}\approx-2.8$ at the end of line A and $-2.1$ at the end of line B, more than the nitrogen pressure there and many decades more than the oxygen pressure. Its presence in an ideal gas does not alter the relation between $p_N$ and $p_O$ for two solids in equilibrium. But if it is carried away, the solids lose silicon, and the assumption that silicon stays in the solid fails.

### (h) A path at constant oxygen pressure

*Hold the oxygen pressure in the model system at $10^{-18}$ bar. Which solid is stable at nitrogen pressures of 0.01, 1 and 100 bar? At which nitrogen pressures does the stable solid change?*

**Solution.** The chemical potential of oxygen is $\mu_O=-18\cdot30.632=-551.4$ kJ/mol. That of nitrogen is $-61.3$, $0$ and $+61.3$ kJ/mol at the three pressures. Per mole of silicon the definition of $\phi$ gives

$$\phi(\mathrm{Si_3N_4})=-66.7-\tfrac23\mu_N,$$

$$\phi(\mathrm{Si_2N_2O})=-210-\tfrac12\mu_N-\tfrac14\mu_O=-72.2-\tfrac12\mu_N,$$

$$\phi(\mathrm{SiO_2})=-600-\mu_O=-48.6 .$$

The values in kJ/mol of silicon are

| $p_N$ | Si$_3$N$_4$ | Si$_2$N$_2$O | SiO$_2$ |
|---|---|---|---|
| 0.01 | −25.8 | −41.5 | −48.6 |
| 1 | −66.7 | −72.2 | −48.6 |
| 100 | −107.5 | −102.8 | −48.6 |

The smallest value in each row marks the stable solid: the oxide at 0.01 bar, the oxynitride at 1 bar and the nitride at 100 bar. All these values are negative, so silicon is not stable at any of the three points. The oxygen pressure has not changed, and yet the sample goes from oxide to nitride. It is therefore not sufficient to state the oxygen pressure if one wants to know whether a nitride will oxidize.

The transitions lie where the path crosses lines B and A. With the positions of the lines at $p_N=1$, the crossings obey

$$-18=-16.98+\tfrac23\log p_N,\qquad -18=-18.72+\tfrac23\log p_N .$$

The first gives $\log p_N=-1.5$, or about 0.03 bar, for the change from oxide to oxynitride. The second gives $\log p_N=1.1$, or about 12 bar, for the change from oxynitride to nitride. The strip is wider in this direction, by the factor $3/2$, than in the direction of the oxygen pressure, as its slope requires.

These are statements about equilibrium. They give the direction in which a sample of these three compounds can change, but not its rate. In an amorphous film of variable composition with $3n+2o=4$, the equilibrium composition still depends on the gas only through $X$, so lines of constant composition keep the slope $2/3$, but the composition can change gradually with $X$ and need not jump at lines A and B. In a film that is still growing, the gas pressures at the surface need not describe the conditions at a buried interface.

### (i) Pressure on the solids

*The gas also compresses the solids. Let the volume of the solids grow by $V$ per mole of released N$_2$, and take $V$ as independent of pressure. The gas consists of N$_2$ and O$_2$ only. Find the slope of the coexistence line. Evaluate it for line A of the model system with $V=10$ cm$^3$/mol, a round model value, at 1 and 100 bar of nitrogen.*

**Solution.** The Gibbs energy of a solid of constant volume grows linearly with the total pressure. The reaction energy $D$ therefore receives the additional term $V$ times the total pressure, counted from 1 bar. The part that belongs to the reference of 1 bar is a constant and can be included in a slightly shifted value $D'$. With

$$v=\frac{V\cdot(1\ \text{bar})}{RT}$$

the equilibrium condition, divided by $RT$, becomes

$$\frac{D'}{RT}+\ln p_N-\frac32\ln p_O+v\,(p_N+p_O)=0 .$$

Take the differential along the line and use $dp=p\,d\ln p$ for each gas:

$$(1+v\,p_N)\,d\ln p_N-\left(\frac32-v\,p_O\right)d\ln p_O=0 .$$

The slope is therefore

$$\frac{d\log p_O}{d\log p_N}=\frac{1+v\,p_N}{\tfrac32-v\,p_O}.\tag{5}$$

For $v\,p_N\ll1$ and $v\,p_O\ll1$ it returns to $2/3$. If $V$ is positive, the solids need more room after oxidation. Pressure then opposes the reaction, more oxygen is needed to drive it, and the line becomes steeper, as long as $v\,p_O<3/2$.

For the model value, $V$ times 1 bar is $10^{-5}$ m$^3$/mol times $10^5$ Pa, or 1 J/mol. Division by $RT=13.3$ kJ/mol gives $v=7.5\times10^{-5}$. On line A the oxygen pressure is so small that $v\,p_O$ can be dropped. The slope is

$$\frac23\,(1+0.000075)=0.6667\quad\text{at 1 bar},$$

$$\frac23\,(1+0.0075)=0.6717\quad\text{at 100 bar}.$$

The correction at 100 bar is 0.75 per cent of the ideal slope. The three pairs have in general different values of $V$, so the lines are then no longer strictly parallel.

Two qualifications belong to this result. If an inert gas keeps the total pressure constant while $p_N$ and $p_O$ vary, the added term is constant. It shifts the line, and the slope remains $2/3$. Moreover, equation (5) still treats the gas as ideal. In a real gas the pressures in the equilibrium condition must be replaced by fugacities, and at 100 bar this change is of similar size. An estimate from second virial coefficients at 1600 K lowers the slope by about 0.003 to 0.005, opposite in sign to the rise of 0.005 calculated here, so that the two effects partly cancel. The value 0.6717 thus shows the size of the effect of the solids alone.
